# A Lower Bound on the Gradient Line Integral over a Saddle: a numerical check

```python
"""
Result under test: for a path from minimum A to minimum B over saddle S,
    J = integral |grad V| ds >= J0 = (V_S - V_A) + (V_S - V_B),
with equality for a path that follows the gradient up to S and down from S.
Excess J - J0 = misalignment + overshoot + backtracking, each nonnegative.

Model: an O atom moves in a plane around a fixed Si atom at the origin.
r, phi: polar coordinates; u = phi/phi0; lengths in nm, energies in eV.
V = K/2 [r-R-c(1-u^2)]^2 + E(1-u^2)^2 + D(3u-u^3)/4.
R, K and E are rough values for interstitial oxygen in silicon.
phi0, c and D are illustrative; equivalent sites in the crystal need D = 0.
"""
import numpy as np
from numpy.polynomial.legendre import legvander
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.ndimage import label
from scipy.optimize import minimize, root
from pyscf.data.elements import MASSES

R, c, phi0 = 0.16, 0.010, 0.70
K, E, D = 3000.0, 2.40, 0.30
temperature = 1273.0


def polar_point(r, u):
    return np.stack((r * np.cos(phi0 * u), r * np.sin(phi0 * u)), axis=-1)


def floor_radius(u):
    return R + c * (1 - u**2)


def potential(p):
    r = np.hypot(p[..., 0], p[..., 1])
    u = np.arctan2(p[..., 1], p[..., 0]) / phi0
    stretch = r - floor_radius(u)
    return (0.5 * K * stretch**2 + E * (1 - u**2)**2
            + D * (3 * u - u**3) / 4)


def gradient(p):
    x, y = p[..., 0], p[..., 1]
    r = np.hypot(x, y)
    u = np.arctan2(y, x) / phi0
    stretch = r - floor_radius(u)
    radial = K * stretch
    angular = (2 * K * c * u * stretch
               + (1 - u**2) * (0.75 * D - 4 * E * u)) / (phi0 * r)
    return np.stack(((radial * x - angular * y) / r,
                     (radial * y + angular * x) / r), axis=-1)


def line_cost(points, grad=gradient):
    step = np.diff(points, axis=0)
    g = grad(0.5 * (points[1:] + points[:-1]))
    return np.sum(np.linalg.norm(g, axis=1) * np.linalg.norm(step, axis=1))


def hessian(p, h=1e-5):
    columns = [(gradient(p + h * e) - gradient(p - h * e)) / (2 * h)
               for e in np.eye(2)]
    matrix = np.array(columns).T
    return 0.5 * (matrix + matrix.T)


# Stationary points and their character.
u_saddle = 3 * D / (16 * E)
A, B = polar_point(R, -1.0), polar_point(R, 1.0)
S = polar_point(floor_radius(u_saddle), u_saddle)
VA, VB, VS = (float(potential(p)) for p in (A, B, S))
climb, descent = VS - VA, VS - VB
J0 = climb + descent
for p in (A, B, S):
    assert np.linalg.norm(gradient(p)) < 1e-9
eig_A = np.linalg.eigvalsh(hessian(A))
eig_B = np.linalg.eigvalsh(hessian(B))
eig_S, modes_S = np.linalg.eigh(hessian(S))
assert eig_A[0] > 0 and eig_B[0] > 0
assert eig_S[0] < 0 < eig_S[1]

# Gradient formula against finite differences of the energy.
rng = np.random.default_rng(4)
for _ in range(20):
    p = polar_point(rng.uniform(0.12, 0.20), rng.uniform(-1.2, 1.2))
    h = 1e-6
    fd = np.array([(potential(p + h * e) - potential(p - h * e)) / (2 * h)
                   for e in np.eye(2)])
    assert np.allclose(fd, gradient(p), rtol=1e-5, atol=1e-5)

# Pass height by flooding a grid just below and just above the saddle.
u_grid = np.linspace(-1.5, 1.5, 601)
r_grid = np.linspace(0.05, 0.30, 601)
uu, rr = np.meshgrid(u_grid, r_grid, indexing="ij")
surface = potential(polar_point(rr, uu))
iA, iB = np.argmin(abs(u_grid + 1)), np.argmin(abs(u_grid - 1))
iR = np.argmin(abs(r_grid - R))
flood_margin = 0.02
connected = []
for level in (VS - flood_margin, VS + flood_margin):
    pools, _ = label(surface < level)
    assert pools[iA, iR] > 0 and pools[iB, iR] > 0
    connected.append(pools[iA, iR] == pools[iB, iR])
assert connected == [False, True]

# Steepest-descent path from both sides of the saddle.
unstable = modes_S[:, 0] * np.sign(modes_S[1, 0])
branches = []
for sign, target in ((-1, A), (1, B)):
    times = np.linspace(0, 0.04, 20001)
    flow = solve_ivp(lambda t, p: -gradient(p), (0, times[-1]),
                     S + sign * 1e-5 * unstable, t_eval=times,
                     method="DOP853", rtol=1e-9, atol=1e-12)
    assert flow.success
    assert np.linalg.norm(flow.y[:, -1] - target) < 1e-6
    branches.append(flow.y.T)
gradient_path = np.vstack((A, branches[0][::-1], S, branches[1], B))


def resolve_excess(points):
    step = np.diff(points, axis=0)
    g = gradient(0.5 * (points[1:] + points[:-1]))
    cost = line_cost(points)
    along = np.sum(abs(np.sum(g * step, axis=1)))
    heights = potential(points)
    variation = np.sum(abs(np.diff(heights)))
    assert abs(along - variation) < 1e-3
    top = heights.max()
    return np.array([cost, top, cost - along, 2 * (top - VS),
                     variation - (2 * top - VA - VB)])


t = np.linspace(-1, 1, 4001)
u_with_saddle = np.sort(np.append(t, u_saddle))
floor_path = polar_point(floor_radius(u_with_saddle), u_with_saddle)
chord = A + (t[:, None] + 1) / 2 * (B - A)
wave_amplitude = 0.015
wavy = polar_point(floor_radius(t) + wave_amplitude
                   * np.sin(3 * np.pi * (t + 1)), t)
paths = {"gradient path": gradient_path, "valley floor": floor_path,
         "straight chord": chord, "wavy path": wavy}
results = {name: resolve_excess(points) for name, points in paths.items()}
for values in results.values():
    assert values[0] >= J0 - 1e-4
    assert np.all(values[2:] > -1e-4)
    assert abs(values[0] - J0 - values[2:].sum()) < 1e-3
assert abs(results["gradient path"][0] - J0) < 1e-4
assert results["valley floor"][2] > 0.005
assert abs(results["valley floor"][3]) < 1e-6
assert abs(results["valley floor"][4]) < 1e-6
assert results["wavy path"][4] > 0.01

# Closed one-dimensional integral for the misalignment on the valley floor.
def floor_excess_density(u):
    slope = -2 * c * u / (phi0 * floor_radius(u))
    energy_slope = (1 - u**2) * (0.75 * D - 4 * E * u)
    return abs(energy_slope) * (np.sqrt(1 + slope**2) - 1)


floor_excess = quad(floor_excess_density, -1, 1, points=[u_saddle])[0]
assert abs(floor_excess - results["valley floor"][2]) < 1e-4

# Random paths, including paths that turn back in angle.
t_short = np.linspace(-1, 1, 2001)
basis = legvander(t_short, 4)
random_costs = []
for _ in range(200):
    u = t_short + (1 - t_short**2) * (basis @ rng.normal(0, 0.3, 5))
    r = R + (1 - t_short**2) * (basis @ rng.normal(0, 0.01, 5))
    assert r.min() > 0.02 and abs(u).max() < np.pi / phi0
    points = polar_point(r, u)
    assert potential(points).max() > VS - 1e-3
    random_costs.append(line_cost(points))
assert min(random_costs) > J0

# Direct minimization, then a root search started at the highest point.
shape_basis = legvander(t_short, 7)


def trial_path(coefficients):
    r = R + 0.01 * (1 - t_short**2) * (shape_basis @ coefficients)
    return polar_point(r, t_short)


start = np.zeros(8)
start[0] = -3.5
start_cost = line_cost(trial_path(start))
coefficients = start
for _ in range(2):
    fit = minimize(lambda q: line_cost(trial_path(q)), coefficients,
                   method="BFGS", options={"maxiter": 300, "gtol": 1e-6})
    coefficients = fit.x
best_path = trial_path(coefficients)
best_cost = line_cost(best_path)
assert -1e-4 < best_cost - J0 < 0.005
best_heights = potential(best_path)
highest = best_path[np.argmax(best_heights)]
found = root(gradient, highest, tol=1e-11)
assert np.linalg.norm(found.x - S) < 1e-7

# A gradient path over a maximum also equals its own climb plus descent.
line = np.linspace(0, 2 * np.pi, 4001)
diagonal = np.column_stack((line, line))
maximum_cost = line_cost(diagonal, lambda p: np.sin(p))
diagonal_height = -np.cos(diagonal).sum(axis=1)
maximum_bound = (2 * diagonal_height.max()
                 - diagonal_height[0] - diagonal_height[-1])
assert abs(maximum_cost - maximum_bound) < 1e-4
assert np.all(np.cos(diagonal[np.argmax(diagonal_height)]) < 0)

# Corner cutting around an isotropic well with k = rho = 1.
alpha = np.deg2rad(60)
fraction = np.linspace(0, 1, 20001)
zeta = 0.5 * ((1 - fraction) + fraction * np.exp(2j * alpha))
z = np.sqrt(2 * zeta)
shortcut = line_cost(np.column_stack((z.real, z.imag)), lambda p: p)
leg = np.linspace(1, 0, 2001)
leg_1 = np.column_stack((leg, 0 * leg))
leg_2 = np.column_stack((leg * np.cos(alpha), leg * np.sin(alpha)))[::-1]
two_legs = line_cost(np.vstack((leg_1, leg_2[1:])), lambda p: p)
assert abs(shortcut - np.sin(alpha)) < 1e-6
assert abs(two_legs - 1) < 1e-6 and shortcut < two_legs

# Rate estimate and the sizes of effects outside the classical planar model.
mass = MASSES[8] * const.atomic_mass
to_SI = const.e / 1e-18
omega_A = np.sqrt(eig_A * to_SI / mass)
omega_S = np.sqrt(eig_S[1] * to_SI / mass)
omega_b = np.sqrt(-eig_S[0] * to_SI / mass)
kT = const.k * temperature / const.e
attempt = np.prod(omega_A) / omega_S / (2 * np.pi)
rate = attempt * np.exp(-climb / kT)
half = const.hbar / (2 * const.k * temperature)
quantum_factor = (np.prod(np.sinh(half * omega_A) / (half * omega_A))
                  * (half * omega_S) / np.sinh(half * omega_S)
                  * (half * omega_b) / np.sin(half * omega_b))
crossover = const.hbar * omega_b / (2 * np.pi * const.k)
assert crossover < temperature
recoil_factor = np.sqrt(1 + MASSES[8] / MASSES[14])

print(f"R = {R:.3f} nm; c = {c:.3f} nm; phi0 = {phi0:.2f} rad")
print(f"K = {K:.0f} eV/nm^2; E = {E:.2f} eV; D = {D:.2f} eV")
print(f"distance A to B = {np.linalg.norm(B-A):.4f} nm")
print(f"saddle: u = {u_saddle:.5f}, r = {floor_radius(u_saddle):.5f} nm")
print(f"V_A, V_B, V_S = {VA:.5f}, {VB:.5f}, {VS:.5f} eV")
print(f"climb = {climb:.5f} eV; descent = {descent:.5f} eV")
print(f"lower bound J0 = {J0:.5f} eV")
print(f"Hessian eigenvalues at A = {eig_A.round(1)} eV/nm^2")
print(f"Hessian eigenvalues at B = {eig_B.round(1)} eV/nm^2")
print(f"Hessian eigenvalues at S = {eig_S.round(1)} eV/nm^2")
print(f"flood test margin about V_S = {flood_margin:.2f} eV")
print(f"wavy path radial amplitude = {wave_amplitude:.3f} nm")
print("Path: J, top height, misalignment, overshoot, backtracking (eV)")
for name, values in results.items():
    print(name + ": " + ", ".join(f"{v + 0.0:.4f}" for v in values))
print(f"floor misalignment from 1D integral = {floor_excess:.5f} eV")
print(f"random paths tested = {len(random_costs)}")
print(f"smallest J among random paths = {min(random_costs):.4f} eV")
print(f"minimization: starting J = {start_cost:.4f} eV")
print(f"minimization: final J = {best_cost:.5f} eV")
print(f"minimization: final J - J0 = {best_cost-J0:.6f} eV")
print(f"its top height minus V_S = {best_heights.max()-VS:.6f} eV")
print(f"its top-to-saddle distance = {np.linalg.norm(highest-S):.6f} nm")
print(f"root-to-saddle distance = {np.linalg.norm(found.x-S):.1e} nm")
print(f"path over a maximum: J = {maximum_cost:.5f} (model energy unit)")
print(f"its own climb + descent = {maximum_bound:.5f} (same unit)")
print(f"corner angle = {np.rad2deg(alpha):.0f} degrees")
print(f"two gradient legs = {two_legs:.5f} k rho^2")
print(f"corner shortcut = {shortcut:.5f} k rho^2")
print(f"temperature = {temperature:.0f} K; kT = {kT:.5f} eV")
print(f"attempt frequency = {attempt:.3e} 1/s")
print(f"classical hop rate A to B = {rate:.3e} 1/s")
print(f"harmonic quantum rate factor = {quantum_factor:.4f} (no unit)")
print(f"tunnelling crossover temperature = {crossover:.1f} K")
print(f"free-host recoil rate factor = {recoil_factor:.4f} (no unit)")
print(f"recoil as barrier shift = {kT*np.log(recoil_factor):.4f} eV")
print(f"factor-two frequency change = {kT*np.log(2):.4f} eV")
print("every check passed")
```

Running it gives:

```
R = 0.160 nm; c = 0.010 nm; phi0 = 0.70 rad
K = 3000 eV/nm^2; E = 2.40 eV; D = 0.30 eV
distance A to B = 0.2061 nm
saddle: u = 0.02344, r = 0.16999 nm
V_A, V_B, V_S = -0.15000, 0.15000, 2.40264 eV
climb = 2.55264 eV; descent = 2.25264 eV
lower bound J0 = 4.80527 eV
Hessian eigenvalues at A = [1474.1 3188.1] eV/nm^2
Hessian eigenvalues at B = [1409.9 3180.5] eV/nm^2
Hessian eigenvalues at S = [-677.6 3000. ] eV/nm^2
flood test margin about V_S = 0.02 eV
wavy path radial amplitude = 0.015 nm
Path: J, top height, misalignment, overshoot, backtracking (eV)
gradient path: 4.8053, 2.4026, 0.0000, 0.0000, 0.0000
valley floor: 4.8292, 2.4026, 0.0239, 0.0000, 0.0000
straight chord: 20.4369, 5.8035, 8.8300, 6.8016, 0.0000
wavy path: 10.8729, 2.6563, 5.1663, 0.5073, 0.3940
floor misalignment from 1D integral = 0.02391 eV
random paths tested = 200
smallest J among random paths = 4.9601 eV
minimization: starting J = 19.0506 eV
minimization: final J = 4.80529 eV
minimization: final J - J0 = 0.000021 eV
its top height minus V_S = -0.000001 eV
its top-to-saddle distance = 0.000052 nm
root-to-saddle distance = 4.3e-19 nm
path over a maximum: J = 8.00000 (model energy unit)
its own climb + descent = 8.00000 (same unit)
corner angle = 60 degrees
two gradient legs = 1.00000 k rho^2
corner shortcut = 0.86603 k rho^2
temperature = 1273 K; kT = 0.10970 eV
attempt frequency = 1.547e+13 1/s
classical hop rate A to B = 1.212e+03 1/s
harmonic quantum rate factor = 1.0213 (no unit)
tunnelling crossover temperature = 77.7 K
free-host recoil rate factor = 1.2529 (no unit)
recoil as barrier shift = 0.0247 eV
factor-two frequency change = 0.0760 eV
every check passed
```
